# Square-root pressure law for relaxation in dissociative Langmuir adsorption: a program that tests the result

```python
"""
Result under test: for dx/dt = a(1-x)^2 - b x^2 a small disturbance of the
steady coverage decays at the rate lam = 2 sqrt(a b); with a proportional to
pressure and b independent of it, lam grows as the square root of pressure.
x: fraction of occupied sites; a, b: adsorption and desorption coefficients
(1/s), counted in atoms, so two atoms per molecule are already included.
Example: hydrogen on tungsten, with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq


def net_rate(a, b):
    return lambda x: a * (1 - x)**2 - b * x**2


def relax(f, top=1.0):
    """Steady coverage and decay rate, by root search and finite difference."""
    root = brentq(f, 0.0, top, xtol=1e-15, rtol=1e-14)
    h = 1e-5
    return root, -(f(root + h) - f(root - h)) / (2 * h)


def integrate(a, b, x0, t):
    f = net_rate(a, b)
    sol = solve_ivp(lambda s, y: [f(y[0])], (0, t), [x0],
                    method="DOP853", rtol=1e-12, atol=1e-14)
    assert sol.success
    return sol.y[0, -1]


def observed_decay(a, b):
    """Decay rate read off from the integrated motion of a tiny disturbance."""
    root = relax(net_rate(a, b))[0]
    u0, t = -1e-6, 3 / (a + b)
    return np.log(u0 / (integrate(a, b, root + u0, t) - root)) / t


def exact_coverage(t, x0, a, b):
    ra, rb = np.sqrt(a), np.sqrt(b)
    w = (ra * (1 - x0) - rb * x0) / (ra * (1 - x0) + rb * x0)
    w = w * np.exp(-2 * ra * rb * t)
    return ra * (1 - w) / (ra * (1 - w) + rb * (1 + w))


def close(value, target, tol):
    return abs(value - target) <= tol * abs(target)


# --- steady state, decay rate and finite-amplitude solution
for a, b in [(4.0, 1.0), (0.01, 3.0), (50.0, 0.2), (1.0, 1.0)]:
    root, slope = relax(net_rate(a, b))
    lam = 2 * np.sqrt(a * b)
    assert close(root, np.sqrt(a) / (np.sqrt(a) + np.sqrt(b)), 1e-10)
    assert close(slope, lam, 1e-6)
    assert close(observed_decay(a, b), lam, 1e-3)
    assert close(2 * a * (1 - root), lam * root, 1e-8)
    assert close(2 * b * root, lam * (1 - root), 1e-8)
    u = 0.3 * (1 - root)
    assert close(net_rate(a, b)(root + u), -lam * u + (a - b) * u**2, 1e-8)
    for x0 in (0.0, 0.3, 1.0):
        for t in (0.3 / lam, 2 / lam):
            assert abs(integrate(a, b, x0, t)
                       - exact_coverage(t, x0, a, b)) < 1e-8
    t = 0.7 / lam
    x = integrate(a, b, 0.0, t)
    assert close(x / (1 - x), np.sqrt(a / b) * np.tanh(lam * t / 2), 1e-7)


# --- stochastic surface: N well-mixed sites, atoms come and go in pairs
def pair_rates(N, a, b):
    n = np.arange(0, N + 1, 2)
    up = 0.5 * a * (N - n) * (N - n - 1) / (N - 1)
    down = 0.5 * b * n * (n - 1) / (N - 1)
    return n, up, down


def spectral_gap(N, a, b):
    n, up, down = pair_rates(N, a, b)
    ev = eigh_tridiagonal(up + down, -np.sqrt(up[:-1] * down[1:]),
                          eigvals_only=True, select="i", select_range=(0, 1))
    assert abs(ev[0]) < 1e-8
    return ev[1]


A, B = 4.0, 1.0
gap_200, gap_400 = spectral_gap(200, A, B), spectral_gap(400, A, B)
gap_limit = 2 * gap_400 - gap_200      # removes the 1/N correction
assert close(gap_limit, 2 * np.sqrt(A * B), 1e-3)


# --- ring of 8 sites: only neighbouring pairs react, atoms hop at rate hop
def ring_coverage(hop, t, L=8):
    states = [s for s in range(2**L) if bin(s).count("1") % 2 == 0]
    index = {s: i for i, s in enumerate(states)}
    G = np.zeros((len(states), len(states)))
    for s in states:
        for k in range(L):
            m = (k + 1) % L
            left, right = (s >> k) & 1, (s >> m) & 1
            rate = hop if left != right else (B / 2 if left else A / 2)
            new = s ^ (1 << k) ^ (1 << m)
            G[index[new], index[s]] += rate
            G[index[s], index[s]] -= rate
    start = np.zeros(len(states))
    start[index[0b01010101]] = 1
    return expm(G * t) @ start @ np.array(
        [bin(s).count("1") / L for s in states])


n8, up8, down8 = pair_rates(8, A, B)
G8 = np.diag(-(up8 + down8)) + np.diag(up8[:-1], -1) + np.diag(down8[1:], 1)
t_ring = 0.5
mixed8 = expm(G8 * t_ring)[:, 2] @ (n8 / 8)
ring_frozen = ring_coverage(0.0, t_ring)
ring_fast = ring_coverage(2000.0, t_ring)
assert abs(ring_frozen - 0.5) < 1e-10
assert abs(ring_fast - mixed8) < 5e-3 and mixed8 - 0.5 > 0.03

# --- example: hydrogen on tungsten (rough typical inputs)
kB, eV, torr = const.k, const.e, const.torr
mass = 2 * (const.m_p + const.m_e)
lattice = 0.317e-9                      # m
sites = np.sqrt(2) / lattice**2         # W(110) surface atoms per m^2
stick, E_des, nu = 0.1, 1.4, 1e13       # -, eV, 1/s
T0, p0 = 700.0, 0.1                     # K, Torr


def flux(p, T):
    return p * torr / np.sqrt(2 * np.pi * mass * kB * T)


def coef_a(p, T=T0):
    return 2 * stick * flux(p, T) / sites


def coef_b(T=T0):
    return nu * np.exp(-E_des * eV / (kB * T))


# flux from the Maxwell distribution, speeds in units of sqrt(kT/m)
mean_v = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux_quad = p0 * torr / (kB * T0) * mean_v * np.sqrt(kB * T0 / mass)
assert close(flux(p0, T0), flux_quad, 1e-8)

a0, b0 = coef_a(p0), coef_b()
x_s, lam0 = relax(net_rate(a0, b0))
assert close(lam0, 2 * np.sqrt(a0 * b0), 1e-6)

ladder = np.array([0.01, 0.1, 1.0, 10.0])
ladder_x = [relax(net_rate(coef_a(p), b0))[0] for p in ladder]
ladder_rate = np.array([observed_decay(coef_a(p), b0) for p in ladder])
power = np.polyfit(np.log(ladder), np.log(ladder_rate), 1)[0]
assert abs(power - 0.5) < 1e-3
assert np.allclose(ladder_rate / ladder_rate[0],
                   np.sqrt(ladder / ladder[0]), rtol=1e-3)

# pressure step to twice the pressure, and filling of a clean surface
a2 = coef_a(2 * p0)
x_2, lam2 = relax(net_rate(a2, b0))


def e_time(x0, a, xf, lam):
    t = brentq(lambda s: (exact_coverage(s, x0, a, b0) - xf) / (x0 - xf)
               - np.exp(-1), 0, 10 / lam, xtol=1e-14)
    assert abs((integrate(a, b0, x0, t) - xf) / (x0 - xf) - np.exp(-1)) < 1e-6
    return t


t_step = e_time(x_s, a2, x_2, lam2)
t_clean = e_time(0.0, a0, x_s, lam0)

# temperature dependence, gas and surface at the same temperature
dT = 0.5
hot = relax(net_rate(coef_a(p0, T0 + dT), coef_b(T0 + dT)))[1]
cold = relax(net_rate(coef_a(p0, T0 - dT), coef_b(T0 - dT)))[1]
beta_hot, beta_cold = eV / (kB * (T0 + dT)), eV / (kB * (T0 - dT))
E_app = -np.log(hot / cold) / (beta_hot - beta_cold)
kT = kB * T0 / eV
assert close(E_app, E_des / 2 - kT / 4, 1e-4)
lam_10K = relax(net_rate(coef_a(p0, T0 + 10), coef_b(T0 + 10)))[1]

# --- neglected effects, sized for the same numbers
W_rep = 0.1        # eV, fall of desorption energy from empty to full layer
K_pre = 0.3        # precursor parameter; 1 means no precursor effect
free = 0.5         # fraction of sites not blocked by fluorine
growth = 0.1e-9    # m/s, tungsten growth rate


def b_rep(x):
    return b0 * np.exp(W_rep * x / kT)


def g_pre(x):
    return 1 / (K_pre + (1 - K_pre) * (1 - x)**2)


def repelling(p):
    return relax(lambda x: coef_a(p) * (1 - x)**2 - b_rep(x) * x**2)


def precursor(p):
    return relax(lambda x: g_pre(x) * net_rate(coef_a(p), b0)(x))


def blocked(p):
    return relax(lambda x: coef_a(p) * (free - x)**2 - b0 * x**2, free)


def local_power(model):
    return np.log(model(p0 * 1.01)[1] / model(p0 / 1.01)[1]) / np.log(1.01**2)


x_rep, lam_rep = repelling(p0)
assert close(lam_rep, 2 * np.sqrt(a0 * b_rep(x_rep))
             + b_rep(x_rep) * W_rep / kT * x_rep**2, 1e-6)
x_pre, lam_pre = precursor(p0)
assert close(x_pre, x_s, 1e-9) and close(lam_pre, g_pre(x_s) * lam0, 1e-6)
x_blk, lam_blk = blocked(p0)
assert close(lam_blk, free * lam0, 1e-6)
pow_rep, pow_pre, pow_blk = map(local_power, (repelling, precursor, blocked))
assert abs(pow_blk - 0.5) < 1e-5
assert abs(pow_rep - 0.5) > 0.01 and abs(pow_pre - 0.5) > 0.01

# six hydrogen atoms are used per tungsten atom deposited
use = 6 * (2 / lattice**3) * growth / sites
sink = use / x_s
lam_sink = relax(lambda x: net_rate(a0, b0)(x) - sink * x)[1]

# gas exchange with a closed layer, as thick as diffusion reaches in one
# relaxation time; in gas open to the outside the return is slower instead
diameter = 0.27e-9                      # m, rough molecular diameter
free_path = kB * T0 / (np.sqrt(2) * np.pi * diameter**2 * p0 * torr)
speed = np.sqrt(8 * kB * T0 / (np.pi * mass))
layer = np.sqrt(speed * free_path / 3 / lam0)
store = sites * kB * T0 / (2 * layer * p0 * torr)
lam_gas = relax(lambda x: a0 * (1 - store * (x - x_s)) * (1 - x)**2
                - b0 * x**2)[1]
assert close(lam_gas, lam0 + a0 * (1 - x_s)**2 * store, 1e-6)

E_hop, E_bond = 0.2, 4.5                # eV, rough
hop_rate = nu * np.exp(-E_hop / kT)
atom_rate = nu * np.exp(-(E_des + E_bond) / 2 / kT)
assert hop_rate > 1e3 * lam0 and atom_rate < 1e-3 * lam0

print(f"Model a = {A:.0f}, b = {B:.0f} (1/s): 2 sqrt(ab) = "
      f"{2 * np.sqrt(A * B):.4f} 1/s")
print(f"Stochastic gap, 200 sites: {gap_200:.5f} 1/s")
print(f"Stochastic gap, 400 sites: {gap_400:.5f} 1/s")
print(f"Stochastic gap, extrapolated: {gap_limit:.5f} 1/s")
print(f"Ring of 8, alternating start, time: {t_ring:.2f} s")
print(f"  coverage without hopping: {ring_frozen:.4f}")
print(f"  coverage with hopping 2000 1/s: {ring_fast:.4f}")
print(f"  coverage, 8 well-mixed sites: {mixed8:.4f}")
print("Hydrogen on tungsten, rough inputs")
print(f"Temperature: {T0:.0f} K; pressure: {p0:.2f} Torr; kT: {kT:.5f} eV")
print(f"Lattice constant: {lattice * 1e9:.3f} nm")
print(f"Site density: {sites * 1e-4:.3e} 1/cm2")
print(f"Sticking: {stick:.2f}; desorption energy: {E_des:.2f} eV")
print(f"Desorption prefactor: {nu:.1e} 1/s")
print(f"Molecular flux: {flux(p0, T0) * 1e-4:.3e} 1/(cm2 s)")
print(f"a: {a0:.4e} 1/s; b: {b0:.4e} 1/s")
print(f"sqrt(a/b): {np.sqrt(a0 / b0):.4f}; steady coverage: {x_s:.4f}")
print(f"Relaxation rate: {lam0:.4e} 1/s; time: {1e6 / lam0:.2f} us")
print(f"Adsorption share of rate: {2 * a0 * (1 - x_s) / lam0:.4f}")
print("Pressure ladder (rates from integrated motion)")
for p, x, r in zip(ladder, ladder_x, ladder_rate):
    print(f"  {p:6.2f} Torr: coverage {x:.4f}, rate {r:.4e} 1/s")
print(f"Fitted power of pressure: {power:.5f}")
print(f"Step {p0:.1f} to {2 * p0:.1f} Torr: coverage {x_s:.4f} to {x_2:.4f}")
print(f"  1/rate at final pressure: {1e6 / lam2:.2f} us")
print(f"  true 1/e time of the step: {1e6 * t_step:.2f} us")
print(f"Clean surface at {p0:.1f} Torr, 1/e time: {1e6 * t_clean:.2f} us")
print(f"Apparent activation energy: {E_app:.4f} eV")
print(f"Rate factor for +10 K: {lam_10K / lam0:.4f}")
print("Neglected effects (rate factor = new rate / ideal rate)")
print(f"Repulsion {W_rep:.2f} eV: coverage {x_rep:.4f}, "
      f"factor {lam_rep / lam0:.3f}, power {pow_rep:.3f}")
print(f"Precursor K = {K_pre:.1f}: factor {lam_pre / lam0:.3f}, "
      f"power {pow_pre:.3f}")
print(f"Free sites {free:.2f}: coverage {x_blk:.4f}, "
      f"factor {lam_blk / lam0:.3f}, power {pow_blk:.3f}")
print(f"Growth {growth * 1e9:.2f} nm/s uses {use:.3f} H per site per s")
print(f"  rate factor: {lam_sink / lam0:.5f}")
print(f"Molecular diameter (rough): {diameter * 1e9:.2f} nm")
print(f"Gas mean free path: {free_path * 1e3:.2f} mm")
print(f"Gas layer, if closed: {layer * 1e3:.1f} mm; rate factor: {lam_gas / lam0:.5f}")
print(f"Hop barrier: {E_hop:.2f} eV; hop rate: {hop_rate:.2e} 1/s")
print(f"  hop rate / relaxation rate: {hop_rate / lam0:.2e}")
print(f"H2 bond energy (rough): {E_bond:.1f} eV")
print(f"Atomic desorption / relaxation rate: {atom_rate / lam0:.2e}")
print("all tests passed")
```

Output:

```
Model a = 4, b = 1 (1/s): 2 sqrt(ab) = 4.0000 1/s
Stochastic gap, 200 sites: 3.99492 1/s
Stochastic gap, 400 sites: 3.99748 1/s
Stochastic gap, extrapolated: 4.00004 1/s
Ring of 8, alternating start, time: 0.50 s
  coverage without hopping: 0.5000
  coverage with hopping 2000 1/s: 0.6432
  coverage, 8 well-mixed sites: 0.6432
Hydrogen on tungsten, rough inputs
Temperature: 700 K; pressure: 0.10 Torr; kT: 0.06032 eV
Lattice constant: 0.317 nm
Site density: 1.407e+15 1/cm2
Sticking: 0.10; desorption energy: 1.40 eV
Desorption prefactor: 1.0e+13 1/s
Molecular flux: 9.352e+19 1/(cm2 s)
a: 1.3290e+04 1/s; b: 8.3261e+02 1/s
sqrt(a/b): 3.9952; steady coverage: 0.7998
Relaxation rate: 6.6529e+03 1/s; time: 150.31 us
Adsorption share of rate: 0.7998
Pressure ladder (rates from integrated motion)
    0.01 Torr: coverage 0.5582, rate 2.1038e+03 1/s
    0.10 Torr: coverage 0.7998, rate 6.6529e+03 1/s
    1.00 Torr: coverage 0.9267, rate 2.1039e+04 1/s
   10.00 Torr: coverage 0.9756, rate 6.6531e+04 1/s
Fitted power of pressure: 0.50000
Step 0.1 to 0.2 Torr: coverage 0.7998 to 0.8496
  1/rate at final pressure: 106.28 us
  true 1/e time of the step: 97.90 us
Clean surface at 0.1 Torr, 1/e time: 78.69 us
Apparent activation energy: 0.6849 eV
Rate factor for +10 K: 1.1734
Neglected effects (rate factor = new rate / ideal rate)
Repulsion 0.10 eV: coverage 0.6924, factor 2.089, power 0.550
Precursor K = 0.3: factor 3.048, power 0.568
Free sites 0.50: coverage 0.3999, factor 0.500, power 0.500
Growth 0.10 nm/s uses 2.677 H per site per s
  rate factor: 1.00201
Molecular diameter (rough): 0.27 nm
Gas mean free path: 2.24 mm
Gas layer, if closed: 17.4 mm; rate factor: 1.02342
Hop barrier: 0.20 eV; hop rate: 3.63e+11 1/s
  hop rate / relaxation rate: 5.46e+07
H2 bond energy (rough): 4.5 eV
Atomic desorption / relaxation rate: 8.67e-13
all tests passed
```
